# Copper chloride reduced by hydrogen: how HCl pressure sets the temperature: verification in Python

```python
"""
Result under test: for CuCl(s) + 1/2 H2(g) -> Cu(s) + HCl(g) the equilibrium
temperature at imposed partial pressures (in bar) is
    T_eq = dH / (dS - k ln Q),   Q = p_HCl / sqrt(p_H2),
dH = reaction enthalpy, dS = standard reaction entropy (1 bar), k = Boltzmann
constant, all per copper atom. Energies in eV, temperatures in K.
Independent road: free energy of a closed box, with gases described by their
partition functions, minimized or differentiated numerically.
The material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

k = const.k / const.e
T0 = 298.15
BAR = 1.0e5
dH = 0.47
dS = 0.72e-3


def t_eq(p_hcl, p_h2, enthalpy=dH, entropy=dS):
    return enthalpy / (entropy - k * np.log(p_hcl / np.sqrt(p_h2)))


# Heat capacities by equipartition: Cu 3k, CuCl 6k, each diatomic gas 7k/2
dC_solid = 3 * k - 6 * k
dC = dC_solid + 3.5 * k - 0.5 * 3.5 * k


def t_eq_heat_capacity(p_hcl, p_h2):
    log_q = np.log(p_hcl / np.sqrt(p_h2))

    def gibbs(T):
        return (dH + dC * (T - T0) - T * (dS + dC * np.log(T / T0))
                + k * T * log_q)
    return brentq(gibbs, 200.0, 1200.0)


# Gases: masses (u), bond lengths (angstrom), vibrational quanta (eV)
M_H, M_CL = 1.008, 35.45
GAS = {
    "HCl": (M_H + M_CL, M_H * M_CL / (M_H + M_CL), 1.27, 0.36, False),
    "H2": (2 * M_H, M_H / 2, 0.74, 0.52, True),
}


def mu_standard(name, T):
    """Chemical potential at 1 bar, from the molecular ground level, in eV.
    Nuclear-spin degeneracy is divided out; H2 keeps its 1:3 weights."""
    mass, reduced, bond, quantum, is_h2 = GAS[name]
    inertia = reduced * const.atomic_mass * (bond * 1e-10) ** 2
    rot = const.hbar ** 2 / (2 * inertia) / const.e
    J = np.arange(0, 80)
    weight = np.where(J % 2 == 0, 0.25, 0.75) if is_h2 else np.ones(len(J))
    q_rot = np.sum(weight * (2 * J + 1) * np.exp(-rot * J * (J + 1) / (k * T)))
    q_vib = 1 / (1 - np.exp(-quantum / (k * T)))
    wavelength = const.h / np.sqrt(
        2 * np.pi * mass * const.atomic_mass * const.k * T)
    density = BAR / (const.k * T)
    return k * T * np.log(density * wavelength ** 3 / (q_rot * q_vib))


def gas_entropy(name, T, step=0.05):
    return -(mu_standard(name, T + step)
             - mu_standard(name, T - step)) / (2 * step)


# Solid part, calibrated so that the whole reaction has dH and dS at T0
S_hcl, S_h2 = gas_entropy("HCl", T0), gas_entropy("H2", T0)
dS_gas = S_hcl - 0.5 * S_h2
dH_gas = (mu_standard("HCl", T0) + T0 * S_hcl
          - 0.5 * (mu_standard("H2", T0) + T0 * S_h2))
dS_solid = dS - dS_gas
dH_solid = dH - dH_gas


def solid_free_energy(T):
    return (dH_solid - T * dS_solid
            + dC_solid * (T - T0 - T * np.log(T / T0)))


def box_energy(extent, T, hcl_start, h2_start):
    """Helmholtz energy of a rigid box; amounts are measured by the
    partial pressure in bar that they exert at temperature T."""
    hcl = hcl_start + extent
    h2 = h2_start - 0.5 * extent
    total = extent * solid_free_energy(T)
    for name, amount in (("HCl", hcl), ("H2", h2)):
        total += amount * (mu_standard(name, T)
                           + k * T * (np.log(amount) - 1))
    return total


def box_equilibrium(T, h2_start):
    found = minimize_scalar(
        lambda u: box_energy(np.exp(u), T, 0.0, h2_start),
        bounds=(np.log(1e-9), np.log(1.9999 * h2_start)),
        method="bounded", options={"xatol": 1e-9, "maxiter": 500})
    extent = np.exp(found.x)
    return extent, h2_start - 0.5 * extent


def box_slope(T, p_hcl, p_h2):
    step = 1e-4 * min(p_hcl, p_h2)
    return (box_energy(step, T, p_hcl, p_h2)
            - box_energy(-step, T, p_hcl, p_h2)) / (2 * step)


# Pressures from free-energy minimization must return the box temperature
box_rows = []
for T_box, filling, tolerance in ((T0, 1.0, 0.02), (T0, 0.01, 0.02),
                                  (310.0, 1.0, 0.1)):
    p_hcl, p_h2 = box_equilibrium(T_box, filling)
    T_back = t_eq(p_hcl, p_h2)
    # at 310 K the constant dH, dS carry a small second-order error
    assert abs(T_back - T_box) < tolerance
    box_rows.append((T_box, filling, p_hcl * 1e3, T_back))

cases = {"HCl 1 bar": 1.0, "HCl 1 mbar": 1e-3}
T_simple, T_heat, T_box_root = {}, {}, {}
for label, p in cases.items():
    T_simple[label] = t_eq(p, 1.0)
    T_heat[label] = t_eq_heat_capacity(p, 1.0)
    root = brentq(lambda T: box_slope(T, p, 1.0), 250.0, 1000.0)
    T_box_root[label] = root
    # equipartition neglects small quantum terms in the gas heat capacities
    assert abs(root - T_heat[label]) < 2.0
    # reduction is downhill above the threshold, uphill below it
    assert box_slope(root + 10, p, 1.0) < 0 < box_slope(root - 10, p, 1.0)

T_hot, T_cold = T_simple["HCl 1 bar"], T_simple["HCl 1 mbar"]
assert abs(T_hot - 650) < 10 and abs(T_cold - 360) < 10
assert dS_gas > 0 > dS_solid


def hcl_ceiling(T):
    return np.exp(dS / k - dH / (k * T))


# The ceiling formula against the minimized box, at the calibration point
p_hcl, p_h2 = box_equilibrium(T0, 1.0)
assert abs(hcl_ceiling(T0) * np.sqrt(p_h2) / p_hcl - 1) < 1e-3

# Rough values for effects outside the model
surface_energy = 0.11   # copper, eV per square angstrom
atomic_volume = 12.0    # copper, cubic angstrom
radius = 50.0           # copper nucleus, angstrom
curvature_energy = 2 * surface_energy * atomic_volume / radius
# the curvature term against the surface energy added per atom to a sphere
atoms = 4 * np.pi * radius ** 3 / (3 * atomic_volume)


def sphere_energy(n):
    r = (3 * n * atomic_volume / (4 * np.pi)) ** (1 / 3)
    return 4 * np.pi * r ** 2 * surface_energy


added = (sphere_energy(atoms + 1) - sphere_energy(atoms - 1)) / 2
assert abs(added / curvature_energy - 1) < 1e-4

vapour_H, vapour_S = 1.6, 1.8e-3   # 3 CuCl(s) -> Cu3Cl3(g), per trimer
melting = 700.0                    # CuCl, K

print(f"Input dH (rough): {dH:.2f} eV")
print(f"Input dS (rough): {dS*1e3:.2f} meV/K")
print(f"Boltzmann constant k: {k*1e3:.5f} meV/K")
print(f"Gas part of dS at 298.15 K: {dS_gas*1e3:.2f} meV/K")
print(f"Solid part implied by input dS: {dS_solid*1e3:.2f} meV/K")
print(f"k ln 1000: {k*np.log(1000)*1e3:.3f} meV/K")
print(f"Denominator at 1 mbar HCl: {(dS+k*np.log(1000))*1e3:.3f} meV/K")
for label in cases:
    T = T_simple[label]
    print(f"{label}, H2 1 bar: T_eq = {T:.0f} K = {T-273.15:.0f} C")
print(f"Ratio of the two temperatures: {T_hot/T_cold:.2f}")
print(f"1/T_cold - 1/T_hot: {(1/T_cold-1/T_hot)*1e3:.3f} per 1000 K")
print(f"1 mbar in Torr: {100/const.torr:.2f} Torr")
for T in (300.0, 400.0, 500.0):
    print(f"HCl ceiling at {T:.0f} K, H2 1 bar: {hcl_ceiling(T)*1e3:.3g} mbar")
print("Box test: T, H2 filling, HCl found, T from formula")
for T, filling, p, back in box_rows:
    print(f"  {T:.2f} K, {filling:g} bar, {p:.3e} mbar, {back:.2f} K")
print(f"Heat-capacity change dC: {dC*1e3:.3f} meV/K")
print("Neglected effects (rough sizes):")
for label, p in cases.items():
    T = T_simple[label]
    shift_H = t_eq(p, 1.0, enthalpy=dH + 0.01) - T
    shift_S = t_eq(p, 1.0, entropy=dS + 0.01e-3) - T
    shift_r = t_eq(p, 1.0, enthalpy=dH + curvature_energy) - T
    vapour = np.exp(vapour_S / k - vapour_H / (k * T)) * 1e3
    print(f" {label}:")
    print(f"  dH larger by 0.01 eV: {shift_H:+.1f} K")
    print(f"  dS larger by 0.01 meV/K: {shift_S:+.1f} K")
    print(f"  T_eq with heat capacities: {T_heat[label]:.1f} K")
    print(f"  T_eq from partition functions: {T_box_root[label]:.1f} K")
    print(f"  shift by heat capacities: {T_heat[label]-T:+.1f} K")
    print(f"  shift by 5 nm copper nuclei: {shift_r:+.0f} K")
    print(f"  Cu3Cl3 vapour pressure: {vapour:.0e} mbar")
print(f"Input copper surface energy: {surface_energy:.2f} eV/angstrom^2")
print(f"Input copper atomic volume: {atomic_volume:.0f} angstrom^3")
print(f"Curvature energy per Cu atom: {curvature_energy:.3f} eV")
print(f"Input Cu3Cl3 vapour enthalpy: {vapour_H:.1f} eV")
print(f"Input Cu3Cl3 vapour entropy: {vapour_S*1e3:.1f} meV/K")
print(f"Input CuCl melting point: {melting:.0f} K")
print(f"Melting point minus hot T_eq: {melting-T_hot:.0f} K")
print("OK")
```

Running it gives:

```
Input dH (rough): 0.47 eV
Input dS (rough): 0.72 meV/K
Boltzmann constant k: 0.08617 meV/K
Gas part of dS at 298.15 K: 1.26 meV/K
Solid part implied by input dS: -0.54 meV/K
k ln 1000: 0.595 meV/K
Denominator at 1 mbar HCl: 1.315 meV/K
HCl 1 bar, H2 1 bar: T_eq = 653 K = 380 C
HCl 1 mbar, H2 1 bar: T_eq = 357 K = 84 C
Ratio of the two temperatures: 1.83
1/T_cold - 1/T_hot: 1.267 per 1000 K
1 mbar in Torr: 0.75 Torr
HCl ceiling at 300 K, H2 1 bar: 0.0541 mbar
HCl ceiling at 400 K, H2 1 bar: 5.09 mbar
HCl ceiling at 500 K, H2 1 bar: 77.8 mbar
Box test: T, H2 filling, HCl found, T from formula
  298.15 K, 1 bar, 4.831e-02 mbar, 298.15 K
  298.15 K, 0.01 bar, 4.830e-03 mbar, 298.15 K
  310.00 K, 1 bar, 9.711e-02 mbar, 309.98 K
Heat-capacity change dC: -0.108 meV/K
Neglected effects (rough sizes):
 HCl 1 bar:
  dH larger by 0.01 eV: +13.9 K
  dS larger by 0.01 meV/K: -8.9 K
  T_eq with heat capacities: 679.5 K
  T_eq from partition functions: 679.1 K
  shift by heat capacities: +26.7 K
  shift by 5 nm copper nuclei: +73 K
  Cu3Cl3 vapour pressure: 5e-01 mbar
 HCl 1 mbar:
  dH larger by 0.01 eV: +7.6 K
  dS larger by 0.01 meV/K: -2.7 K
  T_eq with heat capacities: 357.8 K
  T_eq from partition functions: 357.8 K
  shift by heat capacities: +0.5 K
  shift by 5 nm copper nuclei: +40 K
  Cu3Cl3 vapour pressure: 3e-11 mbar
Input copper surface energy: 0.11 eV/angstrom^2
Input copper atomic volume: 12 angstrom^3
Curvature energy per Cu atom: 0.053 eV
Input Cu3Cl3 vapour enthalpy: 1.6 eV
Input Cu3Cl3 vapour entropy: 1.8 meV/K
Input CuCl melting point: 700 K
Melting point minus hot T_eq: 47 K
OK
```
